# Silanol Acidity from Bond Valences and the Charging of Silica

## Problem

A silanol group, ≡SiOH, can lose a proton to become ≡SiO⁻ or gain one to become ≡SiOH₂⁺. The refined MUSIC (multisite complexation) rule estimates the constant $K$ for adding a proton to a surface oxygen:

$$
\log K=-A\left(\sum_j s_j-2\right),\qquad A=19.8\ \text{per valence unit (v.u.)}.
$$

The sum runs over the bonds reaching the oxygen of the base, before the proton is added. The 2 is the valence of oxygen, and log is the decimal logarithm. A hydrogen shares its unit valence as 0.8 v.u. to the oxygen that carries it and 0.2 v.u. to the oxygen that accepts its hydrogen bond. Silicon is bonded to four oxygens, and each surface oxygen has four neighbours in all, counting hydrogen bonds.

(a) Predict the intrinsic pKa of ≡SiOH.

(b) Find the constant of the second protonation and the point of zero charge. Show which feature of a titration at zero potential gives the pKa.

(c) How sensitive is the prediction to the bond valences, and how accurate is the rule?

(d) A model silica surface has 5 silanols per nm² in a 1:1 salt solution of 10 mmol/L at 298.15 K. The relative permittivity is 78.5, and a charge-free Stern layer of capacitance 1 F/m² separates the sites from the diffuse layer. What fraction of the silanols is ionized when the pH equals the intrinsic pKa, and what is the zeta potential?

## Hints

1. Write the list of bonds at the oxygen of ≡SiO⁻. How many of its four neighbour positions are left for accepted hydrogen bonds?
2. When the oxygen gains a proton, one accepted hydrogen bond is replaced by a hydrogen that the oxygen carries itself.
3. For the titration, give each of the three protonation states a statistical weight and ask when the mean proton number is one half.
4. Apply the counting to water and to dissolved silicic acid, whose constants are roughly known.
5. A negative surface attracts protons. The activity in the site equilibrium is the one at the surface, not the one in the bulk. The charge on the sites must also equal the charge that the diffuse layer balances.

## Solution

### (a) The valence sum and the pKa

Silicon has valence 4 and shares it among four oxygens, so in Pauling's equal sharing each Si–O bond has valence $s_{\rm Si}=4/4=1$ v.u. One of the four positions around the surface oxygen is taken by silicon. The other three can accept hydrogen bonds from water. With $n$ accepted bonds of valence $s_a=0.2$ v.u.,

$$
\sum_j s_j=s_{\rm Si}+n s_a=1+3(0.2)=1.6\ \text{v.u.}
$$

The oxygen is therefore 0.4 v.u. short of its valence, and the rule gives

$$
\log K_1=-19.8\,(1.6-2)=19.8\times0.4=7.92 .
$$

This constant belongs to ≡SiO⁻ + H⁺ ⇌ ≡SiOH. Deprotonation is the reverse reaction, with constant $1/K_1$, and the pKa is minus the logarithm of that constant:

$$
\mathrm{p}K_a=-\log(1/K_1)=\log K_1=7.92 .
$$

The standard free energy of deprotonation is $RT\ln10\times\mathrm{p}K_a=5.708\times7.92=45.2$ kJ/mol. It is positive because the undersaturated oxygen holds the proton.

The slope and the hydrogen valences are empirical inputs. What has been derived is their consequence for this bond count. The constant is intrinsic: it refers to a site at zero electrostatic potential, with water at unit activity.

### (b) Second protonation, titration and zero charge

The oxygen of ≡SiOH carries one hydrogen (0.8 v.u.) and has room for two accepted bonds:

$$
\sum_j s_j=1+0.8+2(0.2)=2.2\ \text{v.u.},\qquad
\log K_2=-19.8(2.2-2)=-3.96 .
$$

This oxygen is oversaturated, so a further proton is bound very weakly. The gap between the constants follows from the exchange of one accepted hydrogen for a carried one:

$$
\log K_1-\log K_2=A(0.8-0.2)=11.88 .
$$

Now let a site hold 0, 1 or 2 protons. At zero potential, mass action gives the relative weights

$$
w_0=1,\qquad w_1=10^{\log K_1-\mathrm{pH}},\qquad
w_2=10^{\log K_1+\log K_2-2\,\mathrm{pH}} .
$$

The mean proton number is one half when

$$
\frac{w_1+2w_2}{1+w_1+w_2}=\frac12 .
$$

Multiplying out gives $2w_1+4w_2=1+w_1+w_2$, or $w_1+3w_2=1$. Near pH 7.92 the ratio $w_2/w_1=10^{\log K_2-\mathrm{pH}}$ is about $10^{-11.88}$, so $w_2$ can be dropped. What remains is $w_1=1$, or pH $=\log K_1$. The intrinsic pKa is thus the half-ionization pH at zero potential. A numerical root of the full state sum also gives 7.92.

The states with 0 and 2 protons carry charges $-e$ and $+e$. The mean charge vanishes when $w_0=w_2$:

$$
\mathrm{pH}_{\rm pzc}=\tfrac12(\log K_1+\log K_2)
=\tfrac12(7.92-3.96)=1.98 .
$$

At this pH, $w_1=10^{7.92-1.98}=10^{5.94}$. About one site in a million is negative and as many are positive. These few charges cancel, and nearly all other sites are themselves neutral. The point of zero charge also inherits half of any error in $\log K_2$, which describes a state that is hardly populated.

### (c) Sensitivity and accuracy

With the Si–O valence kept as a variable,

$$
\mathrm{p}K_a=A\,(2-s_{\rm Si}-n s_a).
$$

Differentiating with respect to the accepted valence gives

$$
\frac{\partial \mathrm{p}K_a}{\partial s_a}=-nA=-3(19.8)=-59.4\ \text{per v.u.}
$$

If each hydrogen bond is stronger by 0.01 v.u., the pKa falls by 0.59.

The Si–O bond length $R$ enters through the usual bond-valence relation $s_{\rm Si}=\exp[(R_0-R)/b]$, where $b=0.37$ Å and $R_0$ is the length at which the valence is 1. Since $\partial s_{\rm Si}/\partial R=-s_{\rm Si}/b$,

$$
\frac{\partial \mathrm{p}K_a}{\partial R}
=(-A)\left(-\frac{s_{\rm Si}}{b}\right)
=\frac{19.8\times1}{0.37}=53.5\ \text{per Å}.
$$

A bond longer by 0.01 Å gives less valence to the oxygen and raises the pKa by 0.53. Each 0.01 Å thus matters at the level of half a pK unit. The Si–O bond is expected to shorten on deprotonation, and the formula reacts strongly to that: a shortening of 0.1 Å, taken as an example, would raise $s_{\rm Si}$ to 1.31 v.u. and lower the predicted pKa by about 6 units. The value $s_{\rm Si}=1$ for both protonation states is therefore a convention of the rule, and computed bond lengths cannot simply be inserted into it.

Known constants of dissolved species give a rough idea of the accuracy, though they do not test the rule on a surface.

- **H₂O as base.** It carries two hydrogens and accepts two bonds: $2(0.8)+2(0.2)=2.0$ v.u. The rule gives $\log K=0$, which is the pKa of H₃O⁺ when water has unit activity. The match depends on that convention: with H₂O counted in mol/L like the ion, as acid and base are treated alike in a surface constant, the reference is −1.7.
- **OH⁻ as base.** It carries one hydrogen and accepts three bonds: $0.8+3(0.2)=1.4$ v.u. The rule gives a pKa of 11.88 for H₂O. The rough value is 14 with water at unit activity, so the prediction is 2.1 units too low; with H₂O counted in mol/L the reference is 15.7 and the error 3.9 units.
- **Dissolved silicic acid.** The deprotonated oxygen has the same count as ≡SiO⁻, so the rule again gives 7.92. The rough value of the first pKa is 9.8, 1.9 units higher. That constant belongs to a molecule with four equivalent OH groups; per group it is $9.8+\log4=10.4$, and the prediction is 2.5 units too low.

One accepted bond is worth $19.8\times0.2=3.96$ units, so these errors amount to between about half and one hydrogen bond, depending on the convention. The second decimal of 7.92 is arithmetic, not accuracy. The count also cannot tell a surface silanol from dissolved silicic acid. An effective number of 2.5 accepted bonds would give $19.8(1-0.5)=9.9$ for the acid (the per-group value needs about 2.4), but choosing that number to match a known constant is a fit, not a prediction.

### (d) The charged surface

**Site equilibrium.** Let $\psi_0$ be the potential at the sites relative to the bulk solution. The proton activity there is the bulk activity times $\exp(-F\psi_0/RT)$, which exceeds 1 when $\psi_0<0$. Let $\alpha$ be the fraction of sites in the form ≡SiO⁻. Neglecting ≡SiOH₂⁺, mass action gives

$$
\frac{1-\alpha}{\alpha}=K_1\,10^{-\mathrm{pH}}\,e^{-F\psi_0/RT}.
$$

Taking decimal logarithms and solving for the pH,

$$
\mathrm{pH}=\mathrm{p}K_a+\log\frac{\alpha}{1-\alpha}-\frac{F\psi_0}{RT\ln10}. \tag{1}
$$

For a negative surface the last term is positive: a higher bulk pH is needed to reach a given $\alpha$.

**Diffuse layer.** Let $\psi(x)$ be the potential at distance $x$ from the start of the diffuse layer, and set $y=e\psi/kT$. In the mean-field Poisson–Boltzmann description of point ions,

$$
\frac{d^2y}{dx^2}=\kappa^2\sinh y,\qquad
\kappa^2=\frac{2e^2N_Ac}{\varepsilon kT},
$$

where $c$ is the salt concentration in mol/m³ and $\varepsilon$ the permittivity. Multiply by $dy/dx$ and integrate from the bulk, where $y$ and its slope vanish:

$$
\frac12\left(\frac{dy}{dx}\right)^2=\kappa^2(\cosh y-1)=2\kappa^2\sinh^2\frac y2 .
$$

The potential decays towards zero, so the slope has the sign opposite to $y$:

$$
\frac{dy}{dx}=-2\kappa\sinh\frac y2 .
$$

Gauss's law gives the surface charge density as $\sigma=-\varepsilon\,d\psi/dx$ at $x=0$. With $\psi_d=\psi(0)$,

$$
\sigma=\frac{2\varepsilon kT\kappa}{e}\sinh\frac{e\psi_d}{2kT}
=\sqrt{8\varepsilon kTN_Ac}\,\sinh\frac{e\psi_d}{2kT}. \tag{2}
$$

The second form follows by squaring the prefactor and inserting $\kappa^2$. Here the prefactor is 11.74 mC/m² and the Debye length $1/\kappa$ is 3.04 nm.

**Closing the equations.** The Stern layer contains no charge, so it adds a potential drop $\sigma/C$:

$$
\psi_0=\psi_d+\frac{\sigma}{C}. \tag{3}
$$

Five sites per nm² would carry 801 mC/m² if all were ionized, hence $\sigma=-801\,\alpha$ mC/m². For a given pH, one unknown remains, $\psi_d$. The charge in (2) rises with $\psi_d$. The site charge becomes more negative as $\psi_d$, and with it $\psi_0$, rises, because protons are then repelled. The two curves therefore cross once, and the crossing is found numerically.

The zeta potential $\zeta$ is identified with $\psi_d$. If the slip plane lies farther out, $|\zeta|$ is smaller than $|\psi_d|$, since the potential decays with distance.

| pH | ionized (%) | $\sigma$ (mC/m²) | $\psi_0$ (mV) | $\zeta$ (mV) |
|---|---|---|---|---|
| 4.00 | 0.012 | −0.09 | −0.5 | −0.4 |
| 6.00 | 0.513 | −4.11 | −21.7 | −17.6 |
| 7.92 | 2.701 | −21.64 | −92.1 | −70.5 |
| 9.00 | 4.989 | −39.97 | −139.6 | −99.6 |

At pH equal to the intrinsic pKa, about 2.7 % of the silanols are ionized, not half, and the model zeta potential is about −70 mV. The row can be followed by hand:

- Site charge: $-801\times0.02701=-21.6$ mC/m².
- Diffuse layer: with $kT/e=25.69$ mV, $\sinh[-70.5/(2\times25.69)]=-1.845$. Then $11.74\times(-1.845)=-21.7$ mC/m², which agrees within the rounding of the potential.
- Stern layer: $-21.6$ mC/m² over 1 F/m² is $-21.6$ mV, and $-70.5-21.6=-92.1$ mV.
- Equation (1): one pH unit corresponds to $25.69\ln10=59.15$ mV. The electrostatic term is $92.1/59.15=1.56$, and $\log(0.02701/0.97299)=-1.56$. The two cancel, as they must when pH = pKa.

A direct numerical solution of the Poisson–Boltzmann equation reproduces the site charge to within one part in $10^4$ in all four rows.

**Where is half-ionization?** At $\alpha=1/2$ the charge would be about −400 mC/m². The Stern layer alone would then contribute −400 mV, which shifts the pH by $400/59.15=6.8$ units. Half-ionization would need a pH above $7.92+6.8=14.7$, even before the diffuse layer is counted. Such a pH lies outside the stated conditions, since above pH 12 the hydroxide alone exceeds 10 mmol/L; the figure only shows that half-ionization is out of reach. In this model the intrinsic pKa cannot be read as the midpoint of an ordinary titration of the charged surface. Counter-ions bound close to the sites, which are left out here, would screen the charge and allow more ionization at a given pH. The table rests on one kind of site with a pKa uncertain by two units or more, an assumed capacitance and $\zeta=\psi_d$; it shows the mechanism and is not a prediction of the charge or zeta potential of real silica.

## Variation 1: some sites lack a hydrogen bond

*Half of the ≡SiO⁻ groups accept three hydrogen bonds and half accept two. The two kinds do not interconvert. How does the surface titrate at zero potential, and does the average count of 2.5 describe it?*

The two kinds have pKa values $19.8(1-0.6)=7.92$ and $19.8(1-0.4)=11.88$. Losing one accepted bond leaves the oxygen less saturated, so it holds its proton more strongly. The total ionized fraction is

$$
\alpha=\frac12\,\frac{1}{1+10^{7.92-\mathrm{pH}}}+\frac12\,\frac{1}{1+10^{11.88-\mathrm{pH}}} .
$$

At pH 9.90, midway between the constants, the exponents are −1.98 and +1.98. The fractions are 0.99 and 0.01, and their mean is one half. A single kind of site with 2.5 accepted bonds has pKa 9.90 and is also half ionized there.

The slopes differ. For one kind of site, $d\alpha/d\mathrm{pH}=\ln10\;\alpha(1-\alpha)$. The averaged site gives $2.303\times0.25=0.58$ per pH unit. In the mixture both kinds have $\alpha(1-\alpha)=0.0103$, so the slope is $2.303\times0.0103=0.024$. The mixture shows a plateau where the averaged site has its steepest rise. The average count gives the right midpoint here, because the two kinds are equally abundant, but the wrong curve. With unequal shares the midpoint would be wrong too.

## Variation 2: a hand estimate of the zeta potential at pH 6

*Estimate $\zeta$ at pH 6 for the surface of part (d) without a numerical root search. Does the estimate still work at pH 9?*

Let $z=e\psi_d/2kT$ be the argument of the hyperbolic sine in (2). For small potentials, $\sinh z\approx z$ turns (2) into $\sigma=C_d\psi_d$, with

$$
C_d=\frac{11.74\ \text{mC/m}^2}{2\times25.69\ \text{mV}}=0.2285\ \text{F/m}^2 .
$$

The Stern and diffuse layers then act as capacitors in series:

$$
\psi_0=\sigma\left(\frac1C+\frac1{C_d}\right)=\sigma\,(1+4.376)=5.376\,\sigma ,
$$

with $\psi_0$ in mV and $\sigma$ in mC/m². For $\alpha\ll1$, equation (1) reduces to $\alpha=10^{\mathrm{pH}-\mathrm{p}K_a}e^{F\psi_0/RT}$. Define $u=-F\psi_0/RT$, which is positive here. At pH 6,

$$
\sigma=-801\times10^{-1.92}e^{-u}=-9.63\,e^{-u}\ \text{mC/m}^2 .
$$

Inserting this in the series formula and dividing by 25.69 mV,

$$
u=\frac{5.376\times9.63}{25.69}\,e^{-u}=2.015\,e^{-u},
\qquad u\,e^{u}=2.015 .
$$

Trial values give $u=0.856$. Hence $\psi_0=-22.0$ mV, $\sigma=-4.09$ mC/m² and $\zeta=-4.09/0.2285=-17.9$ mV. The full solution gives −17.6 mV.

At pH 9 the factor $10^{\mathrm{pH}-\mathrm{p}K_a}$ is $10^3$ times larger, so $u\,e^u=2015$ and $u=5.84$. This gives $\psi_0=-150$ mV, $\sigma=-27.9$ mC/m² and $\zeta=-122$ mV, against −99.6 mV from the full solution. The linear estimate fails because $|\sinh z|$ grows faster than $|z|$: the real diffuse layer of this model stores more charge at a given potential than a constant capacitance does. The surface can therefore ionize further, to 5.0 % instead of 3.5 %, at a smaller zeta potential.

## Table of computed values

```
Slope A: 19.8 per v.u.
Si-O valence: 1.0 v.u.
Accepted / donated H valence: 0.2 / 0.8 v.u.
Valence sum at SiO-: 1.6 v.u.
Valence sum at SiOH: 2.2 v.u.
Silanol pKa from rule: 7.92
Half-ionization pH at zero potential: 7.92
log K of second protonation: -3.96
Gap between the two constants: 11.88
Point of zero charge: pH 1.98
pKa with 2 accepted bonds: 11.88
pKa with 3 accepted bonds: 7.92
pKa with 4 accepted bonds: 3.96
Temperature: 298.15 K
RT ln10: 5.708 kJ/mol
Free energy per v.u.: 113.0 kJ/mol
Deprotonation free energy: 45.2 kJ/mol
dpKa/d(accepted valence): -59.4 per v.u.
pKa change, +0.01 v.u. per H bond: -0.59
Bond-valence softness b: 0.37 angstrom
dpKa/dR(Si-O): 53.5 per angstrom
pKa change, Si-O longer by 0.01 angstrom: 0.53
Rule for H3O+ pKa: 0.00
Rule for H2O pKa: 11.88; rough value 14
Rule minus rough value, H2O: -2.1
Rough silicic acid pKa: 9.8
Rule minus rough value, silicic acid: -1.9
pKa change per accepted bond: -3.96
Site density: 5.0 per nm2
Full site charge: 0.801 C/m2
Salt: 10.0 mmol/L; relative permittivity 78.5
Stern capacitance: 1.0 F/m2
Debye length: 3.04 nm
Grahame prefactor: 11.74 mC/m2
Thermal voltage: 25.69 mV
pH 4.00: ionized 0.012 %, sigma -0.09 mC/m2
  psi0 -0.5 mV, zeta -0.4 mV
pH 6.00: ionized 0.513 %, sigma -4.11 mC/m2
  psi0 -21.7 mV, zeta -17.6 mV
pH 7.92: ionized 2.701 %, sigma -21.64 mC/m2
  psi0 -92.1 mV, zeta -70.5 mV
pH 9.00: ionized 4.989 %, sigma -39.97 mC/m2
  psi0 -139.6 mV, zeta -99.6 mV
Electrostatic pH shift at pH = pKa: 1.56
```
